# Quadratic Stark shift of the ground state in an infinite quantum well

A particle of effective mass $m$ and charge $-e$, with $e>0$, moves along $z$ between impenetrable walls at $z=\pm L/2$. A uniform electric field $F$ points along $+z$. The electrostatic potential is $-Fz$, so the potential energy of the particle is $+eFz$, and

$$
H=-\frac{\hbar^2}{2m}\frac{d^2}{dz^2}+eFz,\qquad \psi(\pm L/2)=0 .
$$

The band is parabolic, the mass is constant across the well, and interaction with other carriers is left out. The zero of potential energy is at the well centre. The quantity sought is $\Delta E=E(F)-E(0)$ for the ground state. At low field it is

$$
\Delta E=-C\,\frac{m e^2F^2L^4}{\hbar^2}+O(F^4),\qquad C=\frac{15-\pi^2}{24\pi^4}\approx 0.0021945 .
$$

To see which parameter must be small, set $z=Lu$. Then $d^2/dz^2=L^{-2}d^2/du^2$, and taking out the factor $\hbar^2/(mL^2)$ gives

$$
H=\frac{\hbar^2}{mL^2}\,h,\qquad h=h_0+fu,\qquad h_0=-\frac12\frac{d^2}{du^2},\qquad f=\frac{meFL^3}{\hbar^2},
$$

with $|u|\le\frac12$. The scaled field $f$ is the only parameter left. We take $f>0$. At zero field the levels are $n^2\pi^2/2$ with $n=1,2,\dots$, and the ground state is

$$
\varphi_0=\sqrt2\cos\pi u,\qquad \varepsilon_0=\frac{\pi^2}{2}.
$$

The gap to the second level is $g=3\pi^2/2\approx14.80$, so $f/g$ is the potential drop $eFL$ divided by the first level spacing.

The ground level is nondegenerate and isolated, and the perturbation $fu$ is bounded. Its energy and state therefore have power series in $f$ for small enough $f$. Write $\varepsilon=\varepsilon_0+\varepsilon_1+\varepsilon_2+\dots$ and $\varphi=\varphi_0+\varphi_1+\varphi_2+\dots$, where the index counts powers of $f$, and choose the corrections orthogonal to $\varphi_0$. Collecting equal powers in $h\varphi=\varepsilon\varphi$ gives

$$
(h_0-\varepsilon_0)\varphi_1=(\varepsilon_1-fu)\varphi_0,\qquad
(h_0-\varepsilon_0)\varphi_2=(\varepsilon_1-fu)\varphi_1+\varepsilon_2\varphi_0 .
$$

Take the inner product of each equation with $\varphi_0$. The left sides vanish because $h_0$ is Hermitian and $h_0\varphi_0=\varepsilon_0\varphi_0$. Hence $\varepsilon_1=\langle\varphi_0|fu|\varphi_0\rangle=0$, the integral of an odd function, and

$$
\varepsilon_2=\langle\varphi_0|fu|\varphi_1\rangle .
$$

The reflection $u\to-u$ turns $f$ into $-f$ and leaves the walls in place. The energy is therefore even in $f$, and all its odd orders vanish.

Since $h_0-\varepsilon_0=-\frac12(d^2/du^2+\pi^2)$, the first-order equation is

$$
\varphi_1''+\pi^2\varphi_1=2\sqrt2\,f\,u\cos\pi u,\qquad \varphi_1(\pm\tfrac12)=0 .
$$

The source is odd, which suggests the odd trial form

$$
\varphi_1=\sqrt2\,f\left[a\,u\cos\pi u+b\,u^2\sin\pi u+c\sin\pi u\right].
$$

Direct differentiation gives

$$
\left(\frac{d^2}{du^2}+\pi^2\right)u\cos\pi u=-2\pi\sin\pi u,
$$

$$
\left(\frac{d^2}{du^2}+\pi^2\right)u^2\sin\pi u=2\sin\pi u+4\pi u\cos\pi u,
$$

while the $c$ term is annihilated. Matching $u\cos\pi u$ requires $4\pi b=2$, so $b=1/(2\pi)$. Cancelling $\sin\pi u$ requires $2b-2\pi a=0$, so $a=b/\pi=1/(2\pi^2)$. At $u=\frac12$ the cosine is zero and the sine is one, so the wall condition is $b/4+c=0$, or $c=-1/(8\pi)$. Oddness then secures the other wall. The result is

$$
\varphi_1=\sqrt2\,f\left[\frac{u\cos\pi u}{2\pi^2}-\frac{1}{2\pi}\left(\frac14-u^2\right)\sin\pi u\right].
$$

The one solution of the homogeneous problem that satisfies both wall conditions is a multiple of $\varphi_0$. The orthogonality condition excludes it, so $\varphi_1$ is unique.

Inserting this state in $\varepsilon_2$, the two factors $\sqrt2$ give 2, and

$$
\varepsilon_2=2f^2\left[\frac{I_1}{2\pi^2}-\frac{I_2}{2\pi}\right]=f^2\left[\frac{I_1}{\pi^2}-\frac{I_2}{\pi}\right],
$$

$$
I_1=\int_{-1/2}^{1/2}u^2\cos^2\pi u\,du,\qquad
I_2=\int_{-1/2}^{1/2}u\left(\frac14-u^2\right)\sin\pi u\cos\pi u\,du .
$$

For $I_1$ use $\cos^2\pi u=\frac12(1+\cos2\pi u)$. The first part contains $\int u^2du=1/12$. In the second, two integrations by parts leave boundary terms, of which those with $\sin2\pi u$ vanish at $u=\pm\frac12$:

$$
\int_{-1/2}^{1/2}u^2\cos2\pi u\,du=\left[\frac{u\cos2\pi u}{2\pi^2}\right]_{-1/2}^{1/2}=-\frac{1}{2\pi^2}.
$$

Therefore

$$
I_1=\frac12\left(\frac1{12}-\frac1{2\pi^2}\right)=\frac1{24}-\frac1{4\pi^2}.
$$

For $I_2$ put $k=2\pi$ and $q(u)=u/4-u^3$, so that $I_2=\frac12\int q\sin ku\,du$. Because $q(\pm\frac12)=0$ and $\sin(\pm k/2)=0$, two integrations by parts have no boundary terms:

$$
\int q\sin ku\,du=-\frac1{k^2}\int q''\sin ku\,du=\frac6{k^2}\int u\sin ku\,du .
$$

The last integral is $-[u\cos ku]/k=1/k$, since $\int\cos ku\,du=0$ over the well. Thus $I_2=\frac12\cdot6/k^3=3/(8\pi^3)$. Putting both integrals together,

$$
\varepsilon_2=f^2\left[\frac1{24\pi^2}-\frac1{4\pi^4}-\frac3{8\pi^4}\right]
=f^2\,\frac{\pi^2-6-9}{24\pi^4}=-Cf^2 .
$$

Multiplication by the energy unit restores the dimensions:

$$
\frac{\hbar^2}{mL^2}\left(\frac{meFL^3}{\hbar^2}\right)^2=\frac{me^2F^2L^4}{\hbar^2},
$$

which is the stated shift.

The usual sum over states gives the same constant by another route and shows which level matters. For even $n$ the unperturbed states are $\chi_n=\sqrt2\sin n\pi u$. For odd $n$ they are even functions, and parity forbids coupling to $\varphi_0$. With the product formula for sine and cosine,

$$
\langle\varphi_0|u|\chi_n\rangle=\int_{-1/2}^{1/2}u\left[\sin(n+1)\pi u+\sin(n-1)\pi u\right]du .
$$

For an odd integer $p$, one integration by parts gives $\int u\sin p\pi u\,du=2\sin(p\pi/2)/(p^2\pi^2)$, because $\cos(p\pi/2)=0$ removes the boundary term. The sines for $p=n+1$ and $p=n-1$ are $(-1)^{n/2}$ and $-(-1)^{n/2}$. Hence

$$
|\langle\varphi_0|u|\chi_n\rangle|=\frac2{\pi^2}\left[\frac1{(n-1)^2}-\frac1{(n+1)^2}\right]=\frac{8n}{\pi^2(n^2-1)^2}.
$$

Expanding $\varphi_1$ in the $\chi_n$ and dividing by the level differences $\pi^2(n^2-1)/2$ gives

$$
C=\sum_{n\ \mathrm{even}}\frac{|\langle\varphi_0|u|\chi_n\rangle|^2}{\pi^2(n^2-1)/2}
=\frac{128}{\pi^6}\sum_{n\ \mathrm{even}}\frac{n^2}{(n^2-1)^5}.
$$

The term $n=2$ supplies 99.87 % of $C$. The shift is thus almost wholly a repulsion between the two lowest levels. Its $L^4$ law also becomes plain: the squared matrix element of $z$ grows as $L^2$, and the level spacing in the denominator falls as $L^{-2}$. The factor $m$ enters through the same spacing.

The size of the error can be bounded without appeal to the series. Take the trial state $t=\varphi_0+\varphi_1$, whose squared norm is $1+N$ with $N=\langle\varphi_1|\varphi_1\rangle$. The first-order equation cancels two terms in

$$
(h-\varepsilon_0)t=(h_0-\varepsilon_0)\varphi_1+fu\varphi_0+fu\varphi_1=fu\varphi_1 .
$$

Its inner product with $t$ is $\langle\varphi_0|fu|\varphi_1\rangle=-Cf^2$, as $\langle\varphi_1|fu|\varphi_1\rangle$ vanishes by parity. The mean energy of $t$ is therefore

$$
\eta=\varepsilon_0-\frac{Cf^2}{1+N}.
$$

Because $\varphi_1$ is orthogonal to $\varphi_0$, it obeys $gN\le\langle\varphi_1|h_0-\varepsilon_0|\varphi_1\rangle=-\langle\varphi_1|fu|\varphi_0\rangle=Cf^2$. The variational principle, $\varepsilon\le\eta$, then gives a least size of the shift.

For the greatest size, let $\varepsilon'$ be the second level of $h$. Every level $\lambda$ of $h$ satisfies $(\lambda-\varepsilon)(\lambda-\varepsilon')\ge0$, so the mean of $(h-\varepsilon)(h-\varepsilon')$ in the normalized trial state is not negative. With $\sigma^2$ the energy variance in that state, this reads

$$
\sigma^2+(\eta-\varepsilon)(\eta-\varepsilon')\ge0,\qquad\text{so}\qquad \eta-\varepsilon\le\frac{\sigma^2}{\varepsilon'-\eta}\quad(\eta<\varepsilon').
$$

The variance is the least mean square deviation from any fixed energy. Choosing $\varepsilon_0$ as that energy and using $|u|\le\frac12$,

$$
\sigma^2\le\frac{\langle\varphi_1|f^2u^2|\varphi_1\rangle}{1+N}\le\frac{f^2N}{4}\le\frac{Cf^4}{4g}.
$$

Since $fu\ge-f/2$, the min–max principle gives $\varepsilon'\ge\varepsilon_0+g-f/2$, while $\eta\le\varepsilon_0$. Adding $\varepsilon_0-\eta\le Cf^2$ to $\eta-\varepsilon$ yields, for $0<f<2g$,

$$
\frac{Cf^2}{1+Cf^2/g}\le|\Delta\varepsilon|\le Cf^2+\frac{Cf^4}{4g(g-f/2)} .
$$

Both sides differ from $Cf^2$ by terms of order $f^4$, which proves the order of the error. At $f=10$ the numerical solution gives $|\Delta\varepsilon|=0.2177$, between the bounds 0.2162 and 0.2573; the quadratic law gives 0.2195. At $f=20$ the upper bound, 2.11, is far above the solved value 0.851, so it serves as a guarantee and not as an estimate.

A sharper estimate comes from the fourth order. The third-order equation, with $\varepsilon_1=\varepsilon_3=0$, is $(h_0-\varepsilon_0)\varphi_3=-fu\varphi_2+\varepsilon_2\varphi_1$. Moving $h_0-\varepsilon_0$ from one side of an inner product to the other gives

$$
\varepsilon_4=\langle\varphi_0|fu|\varphi_3\rangle=-\langle\varphi_1|h_0-\varepsilon_0|\varphi_3\rangle
=\langle\varphi_1|fu|\varphi_2\rangle-\varepsilon_2\langle\varphi_1|\varphi_1\rangle .
$$

Evaluated numerically, $\varepsilon_4=1.777\times10^{-7}f^4$, and so

$$
\Delta\varepsilon=-Cf^2\left[1-8.10\times10^{-5}f^2+O(f^4)\right].
$$

The true shift is smaller than the quadratic one in this regime. The bracket reaches a 1 % correction near $f=11$. In agreement with this order, the solved remainder $\Delta\varepsilon+Cf^2$ grows by a factor 15.99 when $f$ is doubled from 1 to 2.

The quadratic growth must end, because $fu\ge-f/2$ implies $|\Delta\varepsilon|\le f/2$ at any field. In the opposite limit, $f\gg g$, where the potential drop far exceeds the first level spacing, the particle is pressed against the wall at $u=-\frac12$. Let $x=u+\frac12$ and neglect the far wall. The equation $\varphi''=2(fx-w)\varphi$, with $w=\varepsilon+f/2$, has the decaying solution $\mathrm{Ai}[(2f)^{1/3}(x-w/f)]$. It must vanish at $x=0$. If $-a_1$ is the first zero of $\mathrm{Ai}$, then $w=a_1f/(2f)^{1/3}=a_1(f^2/2)^{1/3}$, and in physical units

$$
\Delta E\approx-\frac{eFL}{2}+a_1\left(\frac{\hbar^2e^2F^2}{2m}\right)^{1/3}-\frac{\pi^2\hbar^2}{2mL^2}.
$$

The leading term is linear in $F$ and independent of mass. The second term is smaller than the first only by the factor $2^{2/3}a_1f^{-1/3}\approx3.7f^{-1/3}$, so the shift approaches the linear law slowly, and the mass still matters well beyond $f=g$. The neglect of the far wall requires the width of the state, of order $L(2f)^{-1/3}$, to be much less than $L$.

At low field the shift is the energy of an induced dipole. The Hellmann–Feynman theorem gives $d\varepsilon/df=\langle u\rangle$, hence

$$
\langle z\rangle=-2CfL=-2C\,\frac{meFL^4}{\hbar^2},\qquad \Delta E=\frac12\,eF\langle z\rangle
$$

to leading order. The negatively charged particle moves against the field. Its potential energy changes by $eF\langle z\rangle=2\Delta E$, which is negative, and half of this gain is spent on the kinetic energy of the distorted state, which rises by $|\Delta E|$.

In a quantum-well electroabsorption modulator the field moves an interband absorption edge. A hole has charge $+e$ and potential energy $-eFz$, so its problem is the mirror image of the electron's and its shift has the same form. If both carriers are confined in the same width, the lowest transition energy changes by

$$
\Delta E_{\mathrm{tr}}=-C\,\frac{(m_e+m_h)e^2F^2L^4}{\hbar^2},
$$

a red shift. A different origin of $z$ would add opposite terms linear in $F$ to the two carriers, and these cancel in the sum. As long as the quadratic law holds, a small change $\delta F$ about a bias field $F_0$ moves the edge by $2\Delta E_{\mathrm{tr}}(F_0)\,\delta F/F_0$, so the bias sets the linear response.

For an example take the round model values $L=10$ nm, $m_e=0.05\,m_0$, $m_h=0.40\,m_0$ and $F=25$ kV/cm, where $m_0$ is the free-electron mass. Then $eF=2.5$ meV/nm, and with $\hbar^2/m_0=76.20$ meV nm$^2$,

$$
f_e=\frac{0.05\times2.5\times10^3}{76.20}=1.640,\qquad f_h=8f_e=13.12 .
$$

The energy units $\hbar^2/(mL^2)$ are 15.24 meV for the electron and 1.905 meV for the hole. The quadratic shifts are

$$
\Delta E_e=-0.0021945\times1.640^2\times15.24\ \text{meV}=-0.0900\ \text{meV},
$$

$$
\Delta E_h=-0.0021945\times13.12^2\times1.905\ \text{meV}=-0.720\ \text{meV}.
$$

Their sum is a red shift of 0.810 meV. Numerical solution of the same model gives 0.800 meV, so the quadratic law is 1.2 % too large relative to the solved value. Nearly all of the difference comes from the hole, whose solved shift is $-0.710$ meV. The mean positions from the linear law are $-0.072$ nm for the electron and $+0.576$ nm for the hole. Their separation of 0.648 nm returns the same energy, $-\frac12\times2.5\times0.648=-0.810$ meV.

At 50 kV/cm the quadratic and solved red shifts are 3.24 and 3.10 meV. At 100 kV/cm they are 12.96 and 11.22 meV, and the quadratic law is 15 % too large. There $f_h$ is about 52, outside the range of the bounds above. The fourth-order term alone would reduce the hole shift by 22 % of its quadratic value, whereas the solved reduction is 15 %, so the expansion through fourth order is not accurate at this field. The electron's quadratic shift, 1.440 meV in size, remains close to the solved 1.435 meV. In this example the heavy carrier supplies most of the modulation and is the first to leave the quadratic regime, since both $\Delta E$ and $f$ are proportional to the mass.

These solved values are references for the infinite-well model. They leave out penetration into finite barriers, escape through them under bias, valence-band mixing and the electron–hole attraction, all of which would have to be added before comparison with a measured absorption edge. Penetration is not a small correction here. The electron's infinite-well energy of 75 meV is not small beside barriers of a few hundred meV, and because the shift grows as $L^4$, the effective widening of the well can raise the electron's shift severalfold. The hole, which supplies most of the red shift, is affected as well. Behind a barrier of 150 meV, with the same mass inside and outside, its wave function decays over about 0.8 nm on each side, and $(11.6/10)^4\approx1.8$, so its shift nearly doubles. The total red shift of such a finite well is then about twice the infinite-well value. The numerical output below gives the infinite-well values in full.

## Table of computed values

```
C = 0.00219452 (dimensionless)
C from the sum over states = 0.00219452
share of the n = 2 term = 99.868 %
I1 = 0.01633637, I2 = 0.01209433
norm of first-order state / f^2 = 1.480765e-04
upper bound C/g on that norm = 1.482344e-04
scaled gap g = 14.8044
fourth-order coefficient = 1.77681e-07
fourth-order / second-order, per f^2 = -8.0966e-05
remainder ratio f = 2 to f = 1: 15.9906
scaled shifts: f, C f^2, solved |shift|, lower, upper bound
    1 0.0021945 0.0021943 0.0021942 0.0021971
    2 0.0087781 0.0087753 0.0087729 0.0088210
    5 0.0548631 0.0547526 0.0546605 0.0567455
   10 0.2194523 0.2177096 0.2162468 0.2572502
   20 0.8778092 0.8514133 0.8286740 2.1119632
hbar^2/m0 = 76.1996 meV nm^2
well width L = 10.0 nm
field F = 25.0 kV/cm, eF = 2.500 meV/nm
electron: mass = 0.05 m0, f = 1.6404
  energy unit = 15.2399 meV, E(0) = 75.2060 meV
  quadratic shift = -0.09000 meV
  solved shift = -0.08998 meV
  mean position: linear law -0.0720 nm, solved -0.0720 nm
hole: mass = 0.40 m0, f = 13.1234
  energy unit = 1.9050 meV, E(0) = 9.4008 meV
  quadratic shift = -0.71999 meV
  solved shift = -0.71028 meV
  mean position: linear law 0.5760 nm, solved 0.5607 nm
solved electron shift ratio, L = 10 nm to 5 nm: 15.9966
field (kV/cm): shifts in meV, quadratic then solved
  25: electron -0.0900 -0.0900, hole -0.7200 -0.7103
     transition -0.8100 -0.8003, quadratic law too large by 1.22 %
  50: electron -0.3600 -0.3597, hole -2.8800 -2.7379
     transition -3.2400 -3.0976, quadratic law too large by 4.60 %
  100: electron -1.4400 -1.4350, hole -11.5199 -9.7898
     transition -12.9598 -11.2248, quadratic law too large by 15.46 %
```
